\section*{Chern Numbers of Triplon Bands from a Wrapping Spin-One Hamiltonian}

\section*{Problem}

A triplon is a mobile triplet excitation of a pair of spins one-half, a dimer, whose ground state is a singlet. Keep one triplon and three triplet states per unit cell, and let
\begin{equation}
H(\mathbf k)=J\,\mathbf 1+\mathbf d(\mathbf k)\cdot\mathbf L,\qquad (L_a)_{bc}=-i\epsilon_{abc}.
\end{equation}
The real vector $\mathbf d$ is smooth, periodic in the Brillouin zone and nowhere zero. Wavevectors are in inverse lattice constants. With $\mathbf n=\mathbf d/|\mathbf d|$, the net number of times $\mathbf d$ wraps the sphere is
\begin{equation}
W=\frac1{4\pi}\int \mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)\,d^2k .
\end{equation}
For a normalized band state $u$, use $A_j=i\langle u|\partial_j u\rangle$, $F=\partial_xA_y-\partial_yA_x$ and $C=(2\pi)^{-1}\int F\,d^2k$.

\begin{enumerate}
\item Relate $\mathbf L$ to the dimer spin, and find the bands and their Chern numbers in terms of $W$.
\item For $D_z>0$, $D_p\neq0$ and $h=g\mu_BB$, find $W$ for
\begin{equation}
\mathbf d=\bigl(D_p\sin k_x,\;D_p\sin k_y,\;h+D_z(\cos k_x+\cos k_y)\bigr).
\end{equation}
\item Verify the Chern numbers from numerical eigenvectors for $J=3$ meV, $D_z=0.10$ meV, $D_p=0.12$ meV, $g=2$ and $B=0.7$ T. Determine how they respond to the field and to terms missing from $H$.
\end{enumerate}

\section*{Solution}

\subsection*{1. Bands and Berry curvature}

Choose the triplet basis
\begin{equation}
|t_x\rangle=\tfrac{i}{\sqrt2}(|{\uparrow\uparrow}\rangle-|{\downarrow\downarrow}\rangle),\quad
|t_y\rangle=\tfrac{1}{\sqrt2}(|{\uparrow\uparrow}\rangle+|{\downarrow\downarrow}\rangle),\quad
|t_z\rangle=\tfrac{-i}{\sqrt2}(|{\uparrow\downarrow}\rangle+|{\downarrow\uparrow}\rangle).
\end{equation}
Acting with the total spin $\mathbf S$ of the dimer gives
\begin{align}
S_z|t_x\rangle&=i|t_y\rangle, & S_z|t_y\rangle&=-i|t_x\rangle,\\
S_x|t_y\rangle&=i|t_z\rangle, & S_x|t_z\rangle&=-i|t_y\rangle,\\
S_y|t_z\rangle&=i|t_x\rangle, & S_y|t_x\rangle&=-i|t_z\rangle,
\end{align}
and $S_a|t_a\rangle=0$. Thus $S_a|t_b\rangle=i\epsilon_{abc}|t_c\rangle$. The matrix element $\langle t_c|S_a|t_b\rangle=i\epsilon_{abc}=-i\epsilon_{acb}$ is $(L_a)_{cb}$, so $\mathbf L$ is the dimer spin and a field along $z$ adds $hL_z$.

On a vector $\mathbf v$ of triplet amplitudes,
\begin{equation}
[(\mathbf n\cdot\mathbf L)\mathbf v]_b=-i\,n_a\epsilon_{abc}v_c=i\,\epsilon_{bac}n_av_c=i(\mathbf n\times\mathbf v)_b .
\end{equation}
One eigenvector is $\mathbf n$ itself, with eigenvalue zero. For the others take real unit vectors $\mathbf e_1,\mathbf e_2$ with $\mathbf e_1\times\mathbf e_2=\mathbf n$, so that $\mathbf n\times\mathbf e_1=\mathbf e_2$ and $\mathbf n\times\mathbf e_2=-\mathbf e_1$. For $s=\pm1$,
\begin{equation}
i\mathbf n\times(\mathbf e_1+is\mathbf e_2)=i\mathbf e_2+s\mathbf e_1=s(\mathbf e_1+is\mathbf e_2),
\end{equation}
where the last equality uses $s^2=1$. The bands are therefore $E_s=J+s|\mathbf d|$ with $s=-1,0,1$, separated at each $\mathbf k$ because $|\mathbf d|>0$.

The middle state is a real unit vector, so $A_j=i\,\mathbf n\cdot\partial_j\mathbf n=\tfrac i2\partial_j(\mathbf n\cdot\mathbf n)=0$. Its curvature vanishes at every $\mathbf k$, and $C_0=0$.

For the outer bands, $u_s=(\mathbf e_1+is\mathbf e_2)/\sqrt2$ and
\begin{align}
\langle u_s|\partial_ju_s\rangle
&=\tfrac12(\mathbf e_1-is\mathbf e_2)\cdot(\partial_j\mathbf e_1+is\,\partial_j\mathbf e_2)\notag\\
&=\tfrac{is}{2}(\mathbf e_1\cdot\partial_j\mathbf e_2-\mathbf e_2\cdot\partial_j\mathbf e_1)
=is\,\mathbf e_1\cdot\partial_j\mathbf e_2 .
\end{align}
The terms $\mathbf e_i\cdot\partial_j\mathbf e_i$ vanish by normalization, and $\mathbf e_1\cdot\mathbf e_2=0$ gives $\mathbf e_2\cdot\partial_j\mathbf e_1=-\mathbf e_1\cdot\partial_j\mathbf e_2$. Hence $A_j=-s\,\mathbf e_1\cdot\partial_j\mathbf e_2$. In the curl the mixed second derivatives cancel:
\begin{equation}
F_s=-s\left(\partial_x\mathbf e_1\cdot\partial_y\mathbf e_2-\partial_y\mathbf e_1\cdot\partial_x\mathbf e_2\right).
\end{equation}
A derivative of $\mathbf e_1$ has components along $\mathbf e_2$ and $\mathbf n$, and a derivative of $\mathbf e_2$ along $\mathbf e_1$ and $\mathbf n$. Their scalar product contains the $\mathbf n$ components alone. Since $\mathbf n\cdot\partial_j\mathbf e_i=-\mathbf e_i\cdot\partial_j\mathbf n$, the two minus signs cancel and
\begin{align}
F_s&=-s\left[(\mathbf e_1\cdot\partial_x\mathbf n)(\mathbf e_2\cdot\partial_y\mathbf n)-(\mathbf e_1\cdot\partial_y\mathbf n)(\mathbf e_2\cdot\partial_x\mathbf n)\right]\notag\\
&=-s(\mathbf e_1\times\mathbf e_2)\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)
=-s\,\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n).
\end{align}
The pair $\mathbf e_1,\mathbf e_2$ need exist only locally: rotating it about $\mathbf n$ changes the phase of $u_s$ but not $F_s$, so local results join consistently. Integration gives
\begin{equation}
C_s=-\frac{s}{2\pi}\,4\pi W=-2sW .
\label{eq:chern}
\end{equation}
For $|W|=1$ the magnitudes are 2, 0 and 2. The factor two has a simple origin: in the state $s=1$ both spins of the dimer point along $\mathbf n$, and the Berry connection of a product state is the sum of the connections of its factors.

\subsection*{2. Wrapping number of the lattice model}

The vector $\mathbf d$ can vanish only where $\sin k_x=\sin k_y=0$. At these four points $d_z$ is $h+2D_z$ at $(0,0)$, $h$ at $(0,\pi)$ and $(\pi,0)$, and $h-2D_z$ at $(\pi,\pi)$. The bands are separated unless $h=0$ or $h=\pm2D_z$.

The integral for $W$ adds signed solid angle. A generic direction is covered a net number of times equal to the sum of orientation signs over its preimages. This sum is the same for every generic direction, because the Brillouin torus has no edge and preimages appear or disappear in pairs of opposite sign. It therefore equals $W$.

The preimages of the two poles are the four points above. There
\begin{equation}
\partial_x\mathbf d\times\partial_y\mathbf d=(0,0,D_p^2\cos k_x\cos k_y),
\end{equation}
so the orientation sign is $\cos k_x\cos k_y\,\mathrm{sgn}\,d_z$. The north pole collects the points with $d_z>0$ and the south pole those with $d_z<0$. Each sum equals $W$, and their average is
\begin{equation}
W=\tfrac12\left[\mathrm{sgn}(h+2D_z)+\mathrm{sgn}(h-2D_z)-2\,\mathrm{sgn}\,h\right].
\label{eq:W}
\end{equation}
For $0<h<2D_z$ this is $\frac12(1-1-2)=-1$; for $-2D_z<h<0$ it is $+1$; for $|h|>2D_z$ it is zero. Inside the window, the ordered list from lower to upper band is $(-2,0,2)$ for positive field and $(2,0,-2)$ for negative field.

\subsection*{3. Numerical verification}

Diagonalization returns eigenvectors with arbitrary phases, so differentiating them directly is unsafe. Consider instead the overlaps around a small mesh square, traversed counterclockwise through corners 1, 2, 3, 4:
\begin{equation}
\Phi=-\arg\left[\langle u_1|u_2\rangle\langle u_2|u_3\rangle\langle u_3|u_4\rangle\langle u_4|u_1\rangle\right].
\end{equation}
Each state occurs once as a bra and once as a ket, so its phase cancels. For a short step, $\langle u(\mathbf k)|u(\mathbf k+\boldsymbol\delta)\rangle\simeq e^{-i\mathbf A\cdot\boldsymbol\delta}$, so $\Phi$ approaches the Berry flux through the square. On the periodic mesh each link is shared by two squares and traversed in opposite directions. Its two overlaps are complex conjugates, so the product of all the bracketed loops is real and positive, and $\sum\Phi/2\pi$ is an integer. It is the Chern number once the mesh resolves the curvature.

The Zeeman energy is $h=0.0810$ meV, below $2D_z=0.20$ meV. The values of $d_z$ at $(0,0)$, $(0,\pi)$, $(\pi,0)$ and $(\pi,\pi)$ are $0.281$, $0.081$, $0.081$ and $-0.119$ meV, with orientation signs $+,-,-,-$. The north pole gives $1-1-1=-1$ and the south pole gives $-1$.

A local comparison tests the sign and size of the curvature before any integration. At $(k_x,k_y)=(1,2)$, $\mathbf d=(0.1010,0.1091,0.0935)$ meV and $\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)=-0.01544$. The formula predicts curvatures $-0.01544$, $0$ and $+0.01544$ for $s=-1,0,1$, in squared lattice constants. Overlaps around a small square give the same values. Over 25 random wavevectors the largest absolute difference is $1.1\times10^{-6}$ in these units.

\begin{center}
\begin{tabular}{cccc}
Mesh & $(C_{-1},C_0,C_1)$ & Largest $|\Phi|$ & $W$ by quadrature\\
$12\times12$ & $(-2,0,2)$ & 0.367 & $-1.00502$\\
$24\times24$ & $(-2,0,2)$ & 0.129 & $-1.00001$\\
$48\times48$ & $(-2,0,2)$ & 0.036 & $-1.00000$
\end{tabular}
\end{center}

The fluxes, in radians, stay well below $\pi$, where the argument would become ambiguous. The quadrature uses $\mathbf d$ and no eigenvectors, so its agreement with the band calculation tests \eqref{eq:chern}. A different vector field with $W=-2$ gives $(-4,0,4)$. Replacing $\mathbf L$ by spin-one-half matrices in the original model gives $(-1,1)$, half the outer spin-one values.

\subsection*{4. Field dependence and limits of the result}

With the other parameters fixed, the upper transition is at $B_c=2D_z/(g\mu_B)=1.73$ T. The computed Chern numbers are $(-2,0,2)$ at 1.55 T and $(0,0,0)$ at 1.90 T. At $-0.7$ T they are $(2,0,-2)$. The reversal follows from $\mathbf d(\mathbf k+(\pi,\pi);h)=-\mathbf d(\mathbf k;-h)$: the integrand of $W$ is cubic in $\mathbf n$ and changes sign.

Isotropic hopping adds the same $\varepsilon(\mathbf k)$ to all three bands and leaves their eigenvectors unchanged. An anisotropy $AL_z^2$ does not have the form $\mathbf d\cdot\mathbf L$. At $(0,\pi)$ the levels relative to $J$ become $A-h$, $0$ and $A+h$, so for $0<A<h$ the lower gap is $h-A$. For $A=0.02$ meV it is $0.061$ meV and the Chern numbers remain $(-2,0,2)$.

The middle band is no longer free of curvature. To first order, the component of $\partial_ju$ along another level $m$ is $\langle m|\partial_jH|u\rangle/(E_u-E_m)$, and the curvature is $F=-2\,\mathrm{Im}\langle\partial_xu|\partial_yu\rangle$. At $(0,\pi)$, $\partial_xH=D_pL_x$ and $\partial_yH=-D_pL_y$. These connect each outer level only to the middle one, with matrix elements of magnitude $D_p/\sqrt2$ and a relative phase $\pm i$ that is opposite for the two outer levels. The outer curvatures therefore have opposite signs and magnitudes $D_p^2/(h\mp A)^2$, about 3.87 and 1.41. The three curvatures sum to zero, which leaves a magnitude of 2.45 for the middle band when the unrounded values are subtracted. This is the maximum over the zone. On a $60\times60$ mesh the largest flux divided by the area of a square is 2.27, lower because the square averages over the peak; the exact average over that square is 2.26. Positive and negative regions cancel in the integral.

At $A=h$ the lower gap closes. At $A=1.2h=0.097$ meV the gap is open again, but the Chern numbers are $(0,-2,2)$. Wrapping by $\mathbf d$ thus fixes the result under perturbations only while the gaps stay open.

The single-triplon Hamiltonian also omits creation of triplon pairs. A matrix pairing $\mathbf k$ with $-\mathbf k$ must obey $\Delta(\mathbf k)=\Delta(-\mathbf k)^T$, which excludes an even function of $\mathbf k$ times the antisymmetric $L_z$. As a trial of comparable size, keep the hopping amplitudes but let $D_z$ multiply the unit matrix,
\begin{equation}
\Delta(\mathbf k)=D_p(\sin k_xL_x+\sin k_yL_y)+D_z(\cos k_x+\cos k_y)\mathbf 1,
\end{equation}
and solve the quadratic boson problem, in which the overlaps carry a minus sign for the hole components. The largest energy shift is $0.011$ meV, or 14\% of the smallest direct gap, $0.081$ meV. The Chern numbers are unchanged. This trial matrix does not share the zero-field symmetry described in section 5, and the size of the shift depends on the choice. Its $D_p$ part alone does respect that symmetry. So does a different pair term, which couples $\mathbf k$ to $(\pi,\pi)-\mathbf k$ through the $h=0$ matrix $\mathbf d\cdot\mathbf L$ times $\mathrm{diag}(-1,-1,1)$. Its pairs carry total wavevector $(\pi,\pi)$, so it breaks translation by one lattice constant and could arise only in a crystal with a larger cell. It shifts the energies by at most $0.007$ meV and also leaves the Chern numbers unchanged.

\subsection*{5. Relation to a real dimer magnet}

The triplet energy near 3 meV and couplings near 0.1 meV are rough scales for the orthogonal-dimer magnet SrCu$_2$(BO$_3$)$_2$. The lattice form of $\mathbf d$ is prescribed here, not derived for that compound, and $D_p$ is a round choice rather than a material value. The compound has two dimer orientations per cell, which this three-band model does not resolve. The transition at 1.73 T is therefore a model result.

Time reversal sets a further limit. It reverses both $\mathbf L$ and $\mathbf k$, so for identical dimers, one per cell and with a common spin frame, it requires $\mathbf d(-\mathbf k)=-\mathbf d(\mathbf k)$ at $h=0$. The $D_p$ terms obey this, but the $D_z$ term is even in $\mathbf k$ and does not. Exchange in such a crystal cannot produce it. At $h=0$ the model is symmetric instead under time reversal combined with a half-turn of the spins about $z$ and a wavevector shift of $(\pi,\pi)$. A derivation for a real magnet must show how its dimer arrangement permits this form.

At 5 K the model contains about 0.003 thermal triplons per dimer. Collisions are rare at this density if the interactions are short-ranged, but the density alone does not give the triplon linewidth in the compound. The bands can be resolved only if that linewidth is small compared with their separation, here about 0.08 meV at the closest point.

The mean occupations of the lower, middle and upper bands are 0.0014, 0.0009 and 0.0006. Opposite curvatures are thus both thermally populated, with weights that vary across each band. The integers classify the bands; they do not imply a quantized thermal Hall conductivity. The remaining computed values are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Inputs: J = 3.00, Dz = 0.10, Dp = 0.12 meV
g = 2.0, B = 0.70 T, T = 5.0 K
Zeeman energy h = 0.08104 meV, kT = 0.4309 meV
Upper critical field = 1.7276 T
Smallest direct band gap = 0.08104 meV
Band energy range = 2.7190 to 3.2810 meV
Sample kx = 1.0, ky = 2.0 (1/lattice constant)
  d (meV) = 0.10098 0.10912 0.09345  |d| = 0.17560 meV
  n.(dn/dkx x dn/dky) = -0.01544 (lattice constant^2)
  curvature, lower/middle/upper (lattice constant^2) = -0.01544 0.00000 0.01544
Largest curvature error at 25 points = 1.1e-06 (lattice constant^2)
Pole preimages: kx/pi, ky/pi, d_z (meV), orientation sign
  0 0 0.28104 +1
  0 1 0.08104 -1
  1 0 0.08104 -1
  1 1 -0.11896 -1
Mesh N, Chern lower/middle/upper, largest flux (rad), W by quadrature
  12 [-2, 0, 2] 0.3666 -1.00501848
  24 [-2, 0, 2] 0.1286 -1.00000834
  48 [-2, 0, 2] 0.0360 -1.00000000
Result: W = -1.00000000, Chern numbers = [-2, 0, 2]
Field (T), W by quadrature, Chern lower/middle/upper
  -1.9004 0.00000 [0, 0, 0]
  -0.7000 1.00000 [2, 0, -2]
  0.7000 -1.00000 [-2, 0, 2]
  1.5548 -1.00000 [-2, 0, 2]
  1.9004 0.00000 [0, 0, 0]
Double-wrapping d: W = -2.000000, Chern = [-4, 0, 4]
Spin-1/2 with the example d: Chern lower/upper = [-1, 1]
Pair creation: largest energy shift = 0.01115 meV
Pair creation: Chern = [-2, 0, 2]
Anisotropy A = 0.020 meV: gap = 0.06104 meV, Chern = [-2, 0, 2]
  largest middle-band curvature = 2.2701 (lattice constant^2)
Gap at A = 0.9 h: 0.00810 meV; at A = h: 0.0e+00 meV
A = 1.2 h = 0.09724 meV: gap = 0.01621 meV, Chern = [0, -2, 2]
Mean occupation per dimer, lower/middle/upper = 0.001411 0.000947 0.000646
Total thermal triplons per dimer = 0.003004
\end{verbatim}
